# Minimax pole expansion of the Fermi function on a half-line: a program that tests the result

```python
# Result under test: the best rational approximation with n poles, vanishing at
# infinity, of the Fermi function f(x) = 1/(1+exp(x)) on the half-line [-y, inf)
# has an error fixed by n and y alone. Here x = beta*(E - mu), and y = beta times
# the distance from mu down to a lower bound of the spectrum. The upper end of
# the spectrum does not enter.
# Symbols: nodes = interpolation points, alternation points = places where the
# error takes its extreme values with alternating sign, E_n(y) = minimax error.
import math
import numpy as np
from scipy.fft import dct
from scipy.interpolate import PchipInterpolator
from scipy.optimize import linprog
from scipy.special import expit


def fermi(x):
    return expit(-x)


# ---------- coordinate in which the nodes are nearly evenly spread ----------
def to_coord(x, y, width=3.0):
    psi = np.arcsin(x / (x + 2 * y))
    return np.arcsinh(2 * y * psi / width) / np.arcsinh(np.pi * y / width)


def from_coord(c, y, width=3.0):
    psi = width / (2 * y) * np.sinh(c * np.arcsinh(np.pi * y / width))
    s = np.sin(psi)
    return 2 * y * s / (1 - s)


def quantiles(n):
    return (2 * np.arange(1, 2 * n + 1) - 1) / (4 * n + 1)


# ---------- rational interpolation at 2n nodes and a zero at infinity ----------
def interpolant(nodes):
    s, t = nodes[0::2], nodes[1::2]
    fs, ft = fermi(s), fermi(t)
    loewner = np.column_stack(
        [(fs[None, :] - ft[:, None]) / (t[:, None] - s[None, :]), -ft])
    col = np.linalg.norm(loewner, axis=0) + 1e-300
    loewner = loewner / col
    loewner = loewner / (np.linalg.norm(loewner, axis=1)[:, None] + 1e-300)
    weights = np.linalg.svd(loewner)[2][-1] / col
    return s, fs, weights


def evaluate(x, model):
    s, fs, w = model
    d = 1.0 / (x[..., None] - s)
    return (d @ (w[:-1] * fs)) / (w[-1] + d @ w[:-1])


def error(x, model):
    return fermi(x) - evaluate(x, model)


def extrema(nodes, model, y):
    """Largest error in each of the 2n+1 intervals cut out by the nodes."""
    left = np.concatenate([[-y], nodes])
    width = np.append(np.diff(left), nodes[-1] + y)
    rows = np.arange(len(left))
    frac = np.tile(np.linspace(0.01, 0.99, 50), (len(left), 1))
    frac[0, 0] = 0.0
    for sweep in range(2):
        x = left[:, None] + width[:, None] * frac
        x[-1] = left[-1] + width[-1] * frac[-1] / (1 - frac[-1])
        e = error(x, model)
        k = np.argmax(np.abs(e), axis=1)
        if sweep == 0:
            lo = frac[rows, np.maximum(k - 1, 0)]
            hi = frac[rows, np.minimum(k + 1, frac.shape[1] - 1)]
            frac = lo[:, None] + (hi - lo)[:, None] * np.linspace(0, 1, 41)
    return x[rows, k], e[rows, k]


def level(nodes, y):
    """Newton iteration on the nodes until all extrema are equally large."""
    def measure(trial):
        model = interpolant(trial)
        x, e = extrema(trial, model, y)
        return model, x, e, np.diff(np.log(np.abs(e) + 1e-300))

    model, x, e, res = measure(nodes)
    for _ in range(50):
        if np.ptp(np.log(np.abs(e) + 1e-300)) < 2e-5:
            break
        gaps = np.diff(np.concatenate([[-y], nodes]))
        local = np.minimum(gaps, np.append(gaps[1:], gaps[-1]))
        jac = np.empty((len(nodes), len(nodes)))
        for k in range(len(nodes)):
            shift = np.zeros(len(nodes))
            shift[k] = 1e-3 * local[k]
            up = np.abs(error(x, interpolant(nodes + shift))) + 1e-300
            down = np.abs(error(x, interpolant(nodes - shift))) + 1e-300
            jac[:, k] = np.diff(np.log(up) - np.log(down)) / 2e-3
        if not np.all(np.isfinite(jac)):
            return None
        step = np.linalg.lstsq(jac, -res, rcond=None)[0] * local
        change = np.diff(np.concatenate([[0.0], step])) / gaps
        damp = min(1.0, 0.6 / (np.max(np.abs(change)) + 1e-300))
        for _ in range(10):
            new = measure(nodes + damp * step)
            if np.linalg.norm(new[3]) < np.linalg.norm(res):
                break
            damp /= 2
        else:
            break
        nodes = nodes + damp * step
        model, x, e, res = new
    good = (np.ptp(np.log(np.abs(e) + 1e-300)) < 1e-3
            and np.all(e[1:] * e[:-1] < 0) and np.max(np.abs(e)) < 0.5)
    return dict(nodes=nodes, model=model, x=x, e=e, y=y) if good else None


def first_success(guesses, y):
    for guess in guesses:
        sol = level(guess, y)
        if sol is not None:
            return sol
    raise AssertionError("no levelled solution found")


def fresh_guesses(n, y):
    return [from_coord(2 * quantiles(n) - 1, y, w)
            for w in (3.0, 5.0, 2.0, 8.0, 12.0, 1.0)]


def add_pole(sol):
    n, y = len(sol["nodes"]) // 2, sol["y"]
    q = np.concatenate([[0.0], quantiles(n), [1.0]])
    c = np.concatenate([[-1.0], to_coord(sol["nodes"], y), [1.0]])
    guess = from_coord(PchipInterpolator(q, c)(quantiles(n + 1)), y)
    return first_success([guess] + fresh_guesses(n + 1, y), y)


def move_to(sol, target):
    factor = 2.0
    while sol["y"] < target:
        y_new = min(sol["y"] * factor, target)
        new = level(from_coord(to_coord(sol["nodes"], sol["y"]), y_new), y_new)
        if new is None:
            factor = math.sqrt(factor)
            assert factor > 1.01, "continuation in y stalled"
        else:
            sol = new
    return sol


# ---------- minimax solutions for three values of y ----------
table = {}
sol = first_success(fresh_guesses(3, 10.0), 10.0)
for y, n_first, n_last in ((10.0, 3, 10), (100.0, 6, 16), (1000.0, 8, 16)):
    if y > 10.0:
        sol = move_to(table[(n_first, y / 10)], y)
    table[(n_first, y)] = sol
    for n in range(n_first + 1, n_last + 1):
        sol = add_pole(sol)
        table[(n, y)] = sol

minimax = {}
dense_coord = np.linspace(-1, 1, 12007)[:-1]
for (n, y), s in table.items():
    low, high = np.min(np.abs(s["e"])), np.max(np.abs(s["e"]))
    dense = np.concatenate([from_coord(dense_coord, y), np.geomspace(1e5, 1e12, 50)])
    # sampled extrema are located to a finite resolution, hence the 0.2 percent
    assert np.max(np.abs(error(dense, s["model"]))) < high * 1.002
    assert low > high * 0.998
    minimax[(n, y)] = high
for (n, y), value in minimax.items():
    if (n + 1, y) in minimax:
        assert minimax[(n + 1, y)] < value
    if (n, 10 * y) in minimax:
        assert minimax[(n, 10 * y)] > value

tolerance = 1e-3
count = {}
for y in (10.0, 100.0, 1000.0):
    available = sorted(n for n, yy in minimax if yy == y)
    assert np.min(np.abs(table[(available[0], y)]["e"])) > tolerance
    count[y] = min(n for n in available if minimax[(n, y)] <= tolerance)
first_rise = count[100.0] - count[10.0]
second_rise = count[1000.0] - count[100.0]
assert first_rise > 0 and second_rise > 0 and abs(first_rise - second_rise) <= 2

print("Minimax error E_n(y), dimensionless")
for n, y in ((4, 10.0), (6, 10.0), (8, 10.0), (8, 100.0), (12, 100.0),
             (16, 100.0), (8, 1000.0), (12, 1000.0), (16, 1000.0)):
    print(f"  y = {y:6.0f}  n = {n:2d}  E_n = {minimax[(n, y)]:.3e}")
for y in count:
    print(f"fewest poles for error {tolerance:.0e} at y = {y:.0f}: {count[y]}")

# ---------- poles and residues for the worked example ----------
n_ex, y_ex = 12, 100.0
best = table[(n_ex, y_ex)]
err_ex = minimax[(n_ex, y_ex)]
s, fs, w = best["model"]
poles = np.linalg.eigvals(np.diag(s) - np.outer(np.ones(n_ex), w[:-1] / w[-1]))
poles = poles.astype(complex)
for _ in range(3):
    d = 1 / (poles[:, None] - s)
    poles = poles + (w[-1] + d @ w[:-1]) / (d**2 @ w[:-1])
d = 1 / (poles[:, None] - s)
residues = -(d @ (w[:-1] * fs)) / (d**2 @ w[:-1])
dense = from_coord(dense_coord, y_ex)
fraction_sum = np.sum(residues / (dense[:, None] - poles), axis=1)
assert np.max(np.abs(fraction_sum.imag)) < 1e-8
assert np.max(np.abs(fraction_sum.real - fermi(dense))) < err_ex * 1.002
upper = [i for i in np.argsort(np.abs(poles.imag)) if poles[i].imag > 1e-7]
real = [i for i in range(n_ex) if abs(poles[i].imag) <= 1e-7]
assert 2 * len(upper) + len(real) == n_ex
residue_sum = np.sum(residues).real
print(f"Example n = {n_ex}, y = {y_ex:.0f}: conjugate pairs {len(upper)}, real poles {len(real)}")
for i in upper + real:
    print(f"  pole {poles[i].real:10.4f} {poles[i].imag:+10.4f}i"
          f"  residue {residues[i].real:10.4f} {residues[i].imag:+10.4f}i")
print(f"sum of residues W = {residue_sum:.4e}")
print(f"smallest/largest alternating error = {np.min(np.abs(best['e'])) / err_ex:.6f}")
print(f"number of alternation points = {len(best['x'])}")
print(f"last two alternation points x = {best['x'][-2]:.2f}, {best['x'][-1]:.2f}")


# ---------- can a small change of r lower the error on [-y, X]? ----------
def best_first_order_error(x_end):
    x = from_coord(np.linspace(-1, 1, 1203)[:-1], y_ex)
    x = np.unique(np.concatenate([x[x < x_end], best["x"][best["x"] <= x_end]]))
    columns = []
    for i in upper + real:
        for power in (1, 2):
            g = 1 / (x - poles[i])**power
            columns.append(g.real)
            if i in upper:
                columns.append(g.imag)
    basis = np.column_stack(columns)
    basis = np.linalg.qr(basis / np.linalg.norm(basis, axis=0))[0] * math.sqrt(len(x))
    e = error(x, best["model"]) / err_ex
    ones = np.ones((len(x), 1))
    lp = linprog(np.append(np.zeros(basis.shape[1]), 1.0),
                 A_ub=np.vstack([np.hstack([-basis, -ones]), np.hstack([basis, -ones])]),
                 b_ub=np.concatenate([-e, e]),
                 bounds=[(None, None)] * basis.shape[1] + [(0, None)], method="highs")
    assert lp.status == 0
    return lp.fun


ratio_last = best_first_order_error(best["x"][-1])
ratio_cut = best_first_order_error(best["x"][-2])
assert abs(ratio_last - 1) < 2e-3
assert ratio_cut < 0.98
print(f"first-order optimum / E_n, X = last alternation point: {ratio_last:.5f}")
print(f"first-order optimum / E_n, X = last but one:           {ratio_cut:.5f}")


# ---------- explicit construction that bounds the pole count ----------
def power_ratio(num, den, t):
    """Quotient of two polynomials at t >= 0, scaled against overflow."""
    top = len(den) - 1
    k = np.arange(top + 1)
    big = np.maximum(t, 1.0)[:, None] ** (k - top)
    small = np.minimum(t, 1.0)[:, None] ** k
    p = np.where(t[:, None] > 1, big, small)
    return (p @ num) / (p @ den)


def difference_rational(x, order):
    """Truncated form of f(x) - f(x/2)."""
    fact = np.array([float(math.factorial(k)) for k in range(order + 1)])
    k = np.arange(order + 1)
    num = np.where(k % 2 == 1, 1 / fact, 0.0)
    den = np.where(k % 2 == 0, (1 + 3.0**k) / fact, 0.0)
    return -np.sign(x) * power_ratio(num, den, np.abs(x) / 4)


def base_rational(v, order):
    """Approximation of f(v) for v >= -1."""
    den = np.array([math.exp(-1) / math.factorial(k) for k in range(order + 1)])
    den[0] += 1
    num = np.zeros(order + 1)
    num[0] = 1
    return power_ratio(num, den, np.maximum(v + 1, 0.0))


def difference_bound(order):
    return 3 * math.sqrt(order) * (2 * math.exp(-5 / 6))**order


def base_bound(order):
    return 16 * (math.sqrt(math.e) / 2)**order


half = np.concatenate([np.linspace(0, 400, 4001), np.geomspace(401, 1e8, 400)])
line = np.concatenate([-half[::-1], half])
for order in (2, 10, 20, 40, 80, 120):
    seen = np.max(np.abs(difference_rational(line, order) - fermi(line) + fermi(line / 2)))
    assert seen < difference_bound(order)
    seen_base = np.max(np.abs(base_rational(half - 1, order) - fermi(half - 1)))
    assert seen_base < base_bound(order) + 1e-14  # rounding floor of double precision
    if order == 40:
        print(f"order 40: difference error {seen:.3e}, bound {difference_bound(order):.3e}")
        print(f"order 40: base error {seen_base:.3e}, bound {base_bound(order):.3e}")
y_big, order_d, order_b = 1000.0, 120, 80
levels = math.ceil(math.log2(y_big))
x = np.concatenate([np.linspace(-y_big, y_big, 8001), np.geomspace(1001, 1e8, 400)])
total = base_rational(x / 2**levels, order_b)
for j in range(levels):
    total = total + difference_rational(x / 2**j, order_d)
seen = np.max(np.abs(total - fermi(x)))
bound = levels * difference_bound(order_d) + base_bound(order_b)
assert seen < bound
print(f"explicit construction, y = {y_big:.0f}: J = {levels}, M = {order_d}, N = {order_b},"
      f" poles {levels * order_d + order_b}")
print(f"  its sampled error {seen:.3e}, proven bound {bound:.3e}")

# ---------- one set of poles, grids with an ever higher top energy ----------
depth, mu, beta, box = 8.0, -3.0, 20.0, 16.0   # hartree, hartree, 1/hartree, bohr
assert abs(beta * (mu + depth) - y_ex) < 1e-12
print(f"Well depth {depth} hartree, V = -depth*exp(-x^2/8), box {box} bohr")
print(f"mu = {mu} hartree, beta = {beta} per hartree, range from well bottom to mu {mu + depth} hartree")
print(f"minimax error for this range = {err_ex:.4e}; W/beta = {residue_sum / beta:.3e} hartree")
print("points, top energy/hartree, norm error, number, number error,")
print("  band-energy error/hartree, sufficient Chebyshev degree")
degrees, tops = [], []
for points in (50, 100, 200, 400):
    h = box / (points + 1)
    grid = -box / 2 + h * np.arange(1, points + 1)
    ham = np.diag(1 / h**2 - depth * np.exp(-grid**2 / 8))
    ham -= (np.eye(points, k=1) + np.eye(points, k=-1)) / (2 * h**2)
    energies, vectors = np.linalg.eigh(ham)
    assert energies[0] > -depth
    exact = (vectors * fermi(beta * (energies - mu))) @ vectors.T
    scaled = beta * (ham - mu * np.eye(points))
    density = np.zeros((points, points))
    for i in upper + real:
        resolvent = np.linalg.inv(scaled - poles[i] * np.eye(points))
        density += (2 if i in upper else 1) * (residues[i] * resolvent).real
    diff = density - exact
    diff = (diff + diff.T) / 2
    norm_error = np.max(np.abs(np.linalg.eigvalsh(diff)))
    assert norm_error < err_ex * 1.002
    assert abs(np.trace(diff)) < points * err_ex * 1.002
    # Chebyshev series on [-y, x_top], which contains the spectrum, truncated by its tail sum
    size = 2**16
    x_top = beta * (energies[-1] - mu)
    theta = (np.arange(size) + 0.5) * np.pi / size
    samples = fermi(-y_ex + (x_top + y_ex) * (1 + np.cos(theta)) / 2)
    tail = np.cumsum(np.abs(dct(samples, type=2) / size)[::-1])[::-1]
    degree = int(np.argmax(tail <= err_ex)) - 1
    degrees.append(degree)
    tops.append(energies[-1])
    print(f"  {points:3d} {energies[-1]:9.2f} {norm_error:.3e} {np.trace(exact):.6f}"
          f" {np.trace(diff):+.3e} {np.sum(ham * diff):+.3e} {degree:5d}")
assert all(b > a for a, b in zip(degrees, degrees[1:]))
assert tops[-1] > 20 * tops[0]

print("done: every assertion held")
```

It prints:

```
Minimax error E_n(y), dimensionless
  y =     10  n =  4  E_n = 4.754e-03
  y =     10  n =  6  E_n = 1.263e-04
  y =     10  n =  8  E_n = 2.615e-06
  y =    100  n =  8  E_n = 1.250e-03
  y =    100  n = 12  E_n = 1.472e-05
  y =    100  n = 16  E_n = 1.132e-07
  y =   1000  n =  8  E_n = 1.332e-02
  y =   1000  n = 12  E_n = 8.404e-04
  y =   1000  n = 16  E_n = 4.554e-05
fewest poles for error 1e-03 at y = 10: 5
fewest poles for error 1e-03 at y = 100: 9
fewest poles for error 1e-03 at y = 1000: 12
Example n = 12, y = 100: conjugate pairs 6, real poles 0
  pole    -0.0016    +3.1452i  residue    -1.0043    -0.0019i
  pole    -0.1931    +9.9842i  residue    -1.2954    -0.0948i
  pole    -2.0530   +22.0110i  residue    -2.7793    -0.6275i
  pole   -11.9999   +48.1072i  residue    -5.7311    -3.1715i
  pole  -168.4264   +70.9926i  residue    16.7152   -17.0738i
  pole   -56.8623   +90.0062i  residue    -5.9587   -12.7504i
sum of residues W = -1.0690e-01
smallest/largest alternating error = 1.000000
number of alternation points = 25
last two alternation points x = 584.60, 3052.72
first-order optimum / E_n, X = last alternation point: 1.00000
first-order optimum / E_n, X = last but one:           0.81915
order 40: difference error 8.850e-11, bound 6.964e-02
order 40: base error 1.488e-13, bound 7.060e-03
explicit construction, y = 1000: J = 10, M = 120, N = 80, poles 1280
  its sampled error 4.441e-16, proven bound 1.937e-05
Well depth 8.0 hartree, V = -depth*exp(-x^2/8), box 16.0 bohr
mu = -3.0 hartree, beta = 20.0 per hartree, range from well bottom to mu 5.0 hartree
minimax error for this range = 1.4720e-05; W/beta = -5.345e-03 hartree
points, top energy/hartree, norm error, number, number error,
  band-energy error/hartree, sufficient Chebyshev degree
   50     19.92 1.470e-05 4.020557 -6.003e-05 +2.338e-04   744
  100     79.29 1.471e-05 4.002637 -4.517e-05 -8.870e-03  1410
  200    315.23 1.472e-05 4.001598 -1.643e-03 -3.699e-01  2774
  400   1255.85 1.472e-05 4.001410 -2.401e-03 -1.380e+00  5512
done: every assertion held
```
